# Midgap Decay Constant in the Two-Band Kane Model of InAs: a program that tests the result

```python
"""
Result under test: in the symmetric two-band Kane model the midgap decay
constant is 1/sqrt(2) times that of a parabolic band with the same edge mass.

Symbols (atomic units inside the program; zero of energy at midgap, except in
the three-band model, where it is at the valence edge):
  gap    band gap            mass   conduction-edge effective mass
  P      interband coupling, fixed by mass = gap / (2 P^2)
  depth  energy below the conduction edge
  kappa  amplitude decay constant; probability decays as exp(-2 kappa x)
  q      conserved wave number transverse to the tunnelling direction
"""
import numpy as np
from scipy.constants import physical_constants, angstrom, k as k_B, e as charge
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] / angstrom

# Rough typical InAs values and chosen geometry
gap_eV, mass = 0.35, 0.023
length_A = 100.0
split_off_eV, heavy_hole_mass = 0.39, 0.4
source_density_cm3 = 1e18
film_A = 100.0
drop_eV = 0.1
cold_gap_eV = 0.41
temperature_K = 300.0

gap = gap_eV / HARTREE
length = length_A / BOHR
P = np.sqrt(gap / (2 * mass))


def kappa_kane(depth):
    return np.sqrt(2 * mass * depth * (1 - depth / gap))


def kappa_parabolic(depth):
    return np.sqrt(2 * mass * depth)


# ---- Edge mass from diagonalization of the two-band Hamiltonian
def two_band(k):
    return np.array([[gap / 2, P * k], [P * k, -gap / 2]])


def edge_mass(hamiltonian, k=1e-4):
    rise = (np.linalg.eigvalsh(hamiltonian(k))[-1]
            - np.linalg.eigvalsh(hamiltonian(0.0))[-1])
    return k**2 / (2 * rise)


mass_numeric = edge_mass(two_band)
assert abs(mass_numeric / mass - 1) < 1e-4


# ---- Decay constants from lattice Green functions
def green_decay(diagonal, hopping, energy, stride, spacing):
    """Decay rate of a Green-function column away from its source."""
    n = len(diagonal)
    source = (n // 2) - (n // 2) % stride
    bands = np.zeros((3, n))
    bands[0, 1:] = -hopping
    bands[1] = energy - diagonal
    bands[2, :-1] = -hopping
    rhs = np.zeros(n)
    rhs[source] = 1.0
    green = solve_banded((1, 1), bands, rhs)
    near = int(round(100 / BOHR / spacing))
    far = int(round(300 / BOHR / spacing))
    ratio = green[source + stride * near] / green[source + stride * far]
    return np.log(abs(ratio)) / ((far - near) * spacing)


spacing = 0.5 / BOHR
cells = 4000
# The two components sit on interleaved sites, which avoids false extra bands
kane_diagonal = np.tile([gap / 2, -gap / 2], cells)
kane_hopping = np.tile([P / spacing, -P / spacing], cells)[:-1]
par_diagonal = np.full(cells, gap / 2 + 1 / (mass * spacing**2))
par_hopping = np.full(cells - 1, -1 / (2 * mass * spacing**2))

lattice = {}
for fraction in (0.25, 0.5, 0.75):
    depth = fraction * gap
    energy = gap / 2 - depth
    kane_rate = green_decay(kane_diagonal, kane_hopping, energy, 2, spacing)
    par_rate = green_decay(par_diagonal, par_hopping, energy, 1, spacing)
    # Tolerance covers the lattice error, of relative order (kappa*spacing)^2
    assert abs(kane_rate / kappa_kane(depth) - 1) < 1e-4
    assert abs(par_rate / kappa_parabolic(depth) - 1) < 1e-4
    assert abs(kane_rate / par_rate - np.sqrt(1 - fraction)) < 1e-4
    lattice[fraction] = (kane_rate, par_rate)
lattice_ratio = lattice[0.5][0] / lattice[0.5][1]
assert abs(lattice_ratio - 1 / np.sqrt(2)) < 1e-4

kappa = kappa_kane(gap / 2)
kappa_p = kappa_parabolic(gap / 2)

# ---- Complex wave numbers of the isotropic model with spin
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_y = np.array([[0, -1j], [1j, 0]])
one = np.eye(2)


def spin_kane(kx, q):
    coupling = P * (kx * sigma_x + q * sigma_y)
    return np.block([[gap / 2 * one, coupling], [coupling, -gap / 2 * one]])


def complex_band(energy, q=0.0):
    fixed = spin_kane(0, q)
    slope = spin_kane(1, 0) - spin_kane(0, 0)
    roots = np.linalg.eigvals(np.linalg.solve(slope, energy * np.eye(4) - fixed))
    return np.min(np.abs(roots.imag))


energies = np.linspace(-0.49, 0.49, 99) * gap
branch = np.array([complex_band(energy) for energy in energies])
peak_energy = energies[np.argmax(branch)]
assert abs(peak_energy) < 0.005 * gap
assert abs(branch.max() / (gap / (2 * P)) - 1) < 1e-8

q_film = np.pi / (film_A / BOHR)
kappa_film = complex_band(0.0, q_film)
assert abs(kappa_film / np.hypot(kappa, q_film) - 1) < 1e-8
film_gap = 2 * np.linalg.eigvalsh(spin_kane(0, q_film))[-1]
film_mass = edge_mass(lambda k: spin_kane(k, q_film))
film_ratio = kappa_film / np.sqrt(film_mass * film_gap)
assert abs(film_ratio - 1 / np.sqrt(2)) < 1e-4

# ---- Degenerate source and matched transmission at normal incidence
k_F = (3 * np.pi**2 * source_density_cm3 * 1e-24 * BOHR**3) ** (1 / 3)
fermi = np.linalg.eigvalsh(two_band(k_F))[-1] - gap / 2


def transmission(generator, lead, distance):
    """Match incoming, reflected and outgoing waves through the barrier."""
    transfer = expm(generator * distance)
    system = np.column_stack([-transfer @ lead.conj(), lead])
    return abs(np.linalg.solve(system, transfer @ lead)[1]) ** 2


g_kane = P * k_F / (fermi + gap)
g_par = k_F / kappa_p
kane_generator = np.array([[0, -gap / (2 * P)], [-gap / (2 * P), 0]])
par_generator = np.array([[0, 1], [kappa_p**2, 0]])
kane_lead = np.array([1, -1j * g_kane])
par_lead = np.array([1, 1j * k_F])


def prefactor(g):
    return 16 * g**2 / (1 + g**2) ** 2


thick = 250 / BOHR
for generator, lead, g, rate in (
        (kane_generator, kane_lead, g_kane, kappa),
        (par_generator, par_lead, g_par, kappa_p)):
    matched = transmission(generator, lead, thick)
    asymptotic = prefactor(g) * np.exp(-2 * rate * thick)
    # Remaining difference is of relative order exp(-2*rate*thick)
    assert abs(matched / asymptotic - 1) < 1e-4

T_kane = transmission(kane_generator, kane_lead, length)
T_par = transmission(par_generator, par_lead, length)
factor_kane = np.exp(-2 * kappa * length)
factor_par = np.exp(-2 * kappa_p * length)


# ---- Average of the exponential factor over the source Fermi disc
def disc_average(rate):
    integral = quad(lambda q: q * np.exp(-2 * length * np.hypot(rate, q)),
                    0, k_F, epsabs=0, epsrel=1e-10)[0]
    return 2 * integral / k_F**2


disc_kane, disc_par = disc_average(kappa), disc_average(kappa_p)

# ---- Three-band Kane model: split-off band and free-electron term
split_off = split_off_eV / HARTREE
P3 = np.sqrt((1 / mass - 1)
             / (2 * (2 / (3 * gap) + 1 / (3 * (gap + split_off)))))
c_light, c_split = np.sqrt(2 / 3) * P3, np.sqrt(1 / 3) * P3


def three_band(k):
    return np.array([[gap, c_light * k, c_split * k],
                     [c_light * k, 0, 0],
                     [c_split * k, 0, -split_off]]) + k**2 / 2 * np.eye(3)


assert abs(edge_mass(three_band) / mass - 1) < 1e-4


def three_band_secular(rate):
    matrix = three_band(1j * rate) - gap / 2 * np.eye(3)
    return np.linalg.det(matrix / gap).real


kappa_three = brentq(three_band_secular, 0.5 * kappa, 1.5 * kappa)

# ---- Other neglected effects
kappa_heavy = np.sqrt(heavy_hole_mass * gap)
assert drop_eV < gap_eV / 2
half_drop = drop_eV / HARTREE / 2
kappa_tilt = quad(complex_band, -half_drop, half_drop)[0] / (2 * half_drop)
field_MV_cm = drop_eV / length_A * 100
kappa_cold = cold_gap_eV / HARTREE / (2 * P)
thermal_eV = k_B * temperature_K / charge
boltzmann = np.exp(-gap_eV / 2 / thermal_eV)

print("INPUTS (material values are rough)")
print(f"InAs gap: {gap_eV:.2f} eV")
print(f"edge mass: {mass:.3f} electron masses")
print(f"channel length: {length_A:.0f} angstrom = {length_A/10:.0f} nm")
print(f"midgap depth below conduction edge: {gap_eV/2:.3f} eV")
print(f"coupling P: {P*HARTREE*BOHR:.3f} eV angstrom")
print("DECAY AT MIDGAP")
print(f"mass from diagonalization: {mass_numeric:.5f} electron masses")
print(f"Kane kappa: {kappa/BOHR:.5f} 1/angstrom")
print(f"parabolic kappa: {kappa_p/BOHR:.5f} 1/angstrom")
print(f"Kane kappa, lattice: {lattice[0.5][0]/BOHR:.5f} 1/angstrom")
print(f"parabolic kappa, lattice: {lattice[0.5][1]/BOHR:.5f} 1/angstrom")
print(f"ratio from lattice: {lattice_ratio:.5f} (no unit)")
print(f"1/sqrt(2): {1/np.sqrt(2):.5f} (no unit)")
for fraction in (0.25, 0.75):
    value = lattice[fraction][0] / lattice[fraction][1]
    print(f"lattice ratio at depth {fraction:.2f} gap: {value:.5f} (no unit)")
for name, rate in (("Kane", kappa), ("parabolic", kappa_p)):
    size = BOHR / rate
    print(f"{name} amplitude decay length: {size:.1f} angstrom = {size/10:.2f} nm")
print("TUNNELLING THROUGH THE CHANNEL")
print(f"Kane exp(-2 kappa d): {factor_kane:.3e} (no unit)")
print(f"parabolic exp(-2 kappa d): {factor_par:.3e} (no unit)")
print(f"Kane/parabolic exponential factors: {factor_kane/factor_par:.2f} (no unit)")
print(f"source density: {source_density_cm3:.1e} cm^-3")
print(f"source Fermi wave number: {k_F/BOHR:.5f} 1/angstrom")
print(f"source Fermi energy above edge: {fermi*HARTREE:.3f} eV")
print(f"g, Kane and parabolic: {g_kane:.3f}, {g_par:.3f} (no unit)")
print(f"prefactors, Kane and parabolic: {prefactor(g_kane):.2f}, "
      f"{prefactor(g_par):.2f} (no unit)")
print(f"matched transmission, Kane: {T_kane:.3e} (no unit)")
print(f"matched transmission, parabolic: {T_par:.3e} (no unit)")
print(f"ratio of matched transmissions: {T_kane/T_par:.2f} (no unit)")
print("NEGLECTED EFFECTS")
print(f"split-off energy (rough): {split_off_eV:.2f} eV")
print(f"three-band kappa: {kappa_three/BOHR:.5f} 1/angstrom")
print(f"three-band/parabolic kappa: {kappa_three/kappa_p:.4f} (no unit)")
print(f"heavy-hole mass (rough): {heavy_hole_mass:.1f} electron masses")
print(f"heavy-hole branch kappa: {kappa_heavy/BOHR:.4f} 1/angstrom")
print(f"Fermi-disc mean factor, Kane: {disc_kane:.3e} (no unit)")
print(f"Fermi-disc mean factor, parabolic: {disc_par:.3e} (no unit)")
print(f"film thickness: {film_A:.0f} angstrom")
print(f"film transverse wave number, assumed pi/thickness: {q_film/BOHR:.5f} 1/angstrom")
print(f"film midgap kappa: {kappa_film/BOHR:.5f} 1/angstrom")
print(f"film subband gap: {film_gap*HARTREE:.3f} eV")
print(f"film subband mass: {film_mass:.4f} electron masses")
print(f"film ratio with subband gap and mass: {film_ratio:.5f} (no unit)")
print(f"potential-energy drop along channel: {drop_eV:.2f} eV")
print(f"mean field: {field_MV_cm:.2f} MV/cm")
print(f"mean kappa with drop / without: {kappa_tilt/kappa:.4f} (no unit)")
print(f"gap at 77 K (rough): {cold_gap_eV:.2f} eV")
print(f"kappa at 77 K, fixed P: {kappa_cold/BOHR:.5f} 1/angstrom")
print(f"thermal energy at {temperature_K:.0f} K: {thermal_eV:.4f} eV")
print(f"Boltzmann factor over barrier: {boltzmann:.3e} (no unit)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (material values are rough)
InAs gap: 0.35 eV
edge mass: 0.023 electron masses
channel length: 100 angstrom = 10 nm
midgap depth below conduction edge: 0.175 eV
coupling P: 7.614 eV angstrom
DECAY AT MIDGAP
mass from diagonalization: 0.02300 electron masses
Kane kappa: 0.02298 1/angstrom
parabolic kappa: 0.03250 1/angstrom
Kane kappa, lattice: 0.02298 1/angstrom
parabolic kappa, lattice: 0.03250 1/angstrom
ratio from lattice: 0.70711 (no unit)
1/sqrt(2): 0.70711 (no unit)
lattice ratio at depth 0.25 gap: 0.86603 (no unit)
lattice ratio at depth 0.75 gap: 0.50001 (no unit)
Kane amplitude decay length: 43.5 angstrom = 4.35 nm
parabolic amplitude decay length: 30.8 angstrom = 3.08 nm
TUNNELLING THROUGH THE CHANNEL
Kane exp(-2 kappa d): 1.009e-02 (no unit)
parabolic exp(-2 kappa d): 1.503e-03 (no unit)
Kane/parabolic exponential factors: 6.71 (no unit)
source density: 1.0e+18 cm^-3
source Fermi wave number: 0.03094 1/angstrom
source Fermi energy above edge: 0.118 eV
g, Kane and parabolic: 0.503, 0.952 (no unit)
prefactors, Kane and parabolic: 2.58, 3.99 (no unit)
matched transmission, Kane: 2.584e-02 (no unit)
matched transmission, parabolic: 5.978e-03 (no unit)
ratio of matched transmissions: 4.32 (no unit)
NEGLECTED EFFECTS
split-off energy (rough): 0.39 eV
three-band kappa: 0.02404 1/angstrom
three-band/parabolic kappa: 0.7397 (no unit)
heavy-hole mass (rough): 0.4 electron masses
heavy-hole branch kappa: 0.1355 1/angstrom
Fermi-disc mean factor, Kane: 2.745e-03 (no unit)
Fermi-disc mean factor, parabolic: 5.228e-04 (no unit)
film thickness: 100 angstrom
film transverse wave number, assumed pi/thickness: 0.03142 1/angstrom
film midgap kappa: 0.03893 1/angstrom
film subband gap: 0.593 eV
film subband mass: 0.0390 electron masses
film ratio with subband gap and mass: 0.70710 (no unit)
potential-energy drop along channel: 0.10 eV
mean field: 0.10 MV/cm
mean kappa with drop / without: 0.9862 (no unit)
gap at 77 K (rough): 0.41 eV
kappa at 77 K, fixed P: 0.02692 1/angstrom
thermal energy at 300 K: 0.0259 eV
Boltzmann factor over barrier: 1.148e-03 (no unit)
ALL CHECKS PASSED
```
